# Why one PAW projector fails above an X-ray absorption edge

**Question.** In a PAW calculation of a K-edge spectrum, the final state near the nucleus is rebuilt from partial waves computed at a few reference energies. Why does one p partial wave, correct at its own energy, give wrong intensities higher above the edge, and how large is the error with one, two and three waves?

**Answer.**

## The radial function changes shape from the nucleus outwards

Take one electron in a spherical potential $V(r)$ that vanishes beyond the sphere radius $R$. There is no relaxation around the core hole. The energy $E$ is counted from the continuum threshold. A 1s electron goes by a dipole transition into a p wave, whose radial function (multiplied by $r$) is the regular solution $u(r,E)$ of

$$(H-E)u=0,\qquad H=T+V,\qquad T=-\frac{\hbar^2}{2m}\frac{d^2}{dr^2}+\frac{\hbar^2}{mr^2}.$$

The last term is the centrifugal energy $\hbar^2 l(l+1)/2mr^2$ for $l=1$. I scale $u$ to unit amplitude outside the sphere. The radial transition amplitude is

$$M(E)=\int_0^R u_{1s}(r)\,r\,u(r,E)\,dr .$$

To see the change of shape, fix the scale at the nucleus instead. Let $f(r,E)$ be the same solution with $f\to r^2$ as $r\to0$, so that $u=a(E)f$. Differentiating $(H-E)f=0$ with respect to $E$ gives

$$(H-E)\frac{\partial f}{\partial E}=f .$$

Write $\partial f/\partial E=qf$, so that $q=\partial\ln f/\partial E$. This is allowed out to the first node of $f$. Because $(H-E)f=0$, only derivatives of $q$ survive:

$$-\frac{\hbar^2}{2m}\left(q''f+2q'f'\right)=f .$$

Multiplying by $f$ turns the bracket into a total derivative, $-(\hbar^2/2m)(f^2q')'=f^2$. Integration from the nucleus gives

$$q'(r)=-\frac{2m}{\hbar^2}\,\frac{1}{f(r)^2}\int_0^r f(s)^2\,ds<0 .$$

As the energy rises, the outer part of the wave falls relative to the inner part, and the change accumulates outwards. Very close to the nucleus $f\approx r^2$, so the integral is $r^5/5$, $q'\approx-2mr/5\hbar^2$ and $q\approx-mr^2/5\hbar^2$. The shape is therefore rigid as $r\to0$ and soft further out.

## What one projector measures

PAW works with a smooth wave $\tilde\psi$ and rebuilds the true one as

$$\psi=\tilde\psi+\sum_i(\phi_i-\tilde\phi_i)c_i,\qquad c_i=\langle p_i|\tilde\psi\rangle .$$

Here $\phi_i=u(r,E_i)$ are the partial waves, $\tilde\phi_i$ their smooth partners and $p_i$ the projectors. All brackets are radial integrals from 0 to $R$. If $\tilde\psi$ equals $\sum_i\tilde\phi_ic_i$ in the sphere, then $\psi=\sum_i\phi_ic_i$ there, and the amplitude becomes

$$M_N=\sum_{i=1}^N c_i\,M(E_i).$$

This is the formula examined here. It drops the remainder $\tilde\psi-\sum_i\tilde\phi_ic_i$.

With one wave, $M_1=c_1(E)M(E_1)$: the shape is frozen and only a number can adapt. That number is read by the projector. In the example below, $p_1$ is proportional to $r^2(1-r^2/R^2)$, which peaks at $r=R/\sqrt2$, or 1.06 Bohr for $R=1.5$ Bohr. The transition takes place much further in. For an unscreened 1s function with nuclear charge $Z$, the weight $r\,u_{1s}\propto r^2e^{-Zr}$ (in Bohr radii) peaks at $2/Z=0.25$ Bohr for $Z=8$; multiplied by the rising p wave, the integrand of $M$ in the model below peaks near 0.35 Bohr. The projector thus infers the inner amplitude from a reading taken further out, using the ratio that held at $E_1$. Since $q'<0$, the true ratio of outer to inner amplitude is smaller above $E_1$. This suggests that $c_1$, and with it $M_1$, comes out too small above $E_1$ and too large below. The argument is qualitative, because the projector acts on $\tilde\psi$ and not on $u$.

The error can be split into two factors. Since $M(E)=a(E)\,\mu(E)$ with $\mu(E)=\int u_{1s}\,r f\,dr$,

$$\frac{M_1(E)}{M(E)}=\underbrace{\frac{c_1(E)}{a(E)/a(E_1)}}_{\text{amplitude reading}}\times\underbrace{\frac{\mu(E_1)}{\mu(E)}}_{\text{shape in the core region}} .$$

The second factor is the result one wave would give if it were told the exact amplitude at the nucleus. It tends to 1 when the core state is made more compact, because $q\to0$ at the nucleus.

## The equation for the smooth wave

The smooth partners are generated with a smooth local potential $\tilde V$ that vanishes at $R$:

$$(T+\tilde V-E_i)\tilde\phi_i=-\chi_i,\qquad \chi_i=b_i\,r^2\left(1-\frac{r^2}{R^2}\right)^i .$$

The number $b_i$ and the admixture of the source-free regular solution are fixed by giving $\tilde\phi_i$ the value and slope of $\phi_i$ at $R$. Define

$$B_{ij}=\langle\tilde\phi_i|\chi_j\rangle,\qquad p_i=\sum_j\chi_j(B^{-1})_{ji}.$$

Then $\langle\tilde\phi_k|p_i\rangle=\sum_jB_{kj}(B^{-1})_{ji}=\delta_{ki}$, as required for $c_i$ to be the coefficient of $\tilde\phi_i$. The matrix $B$ must be invertible, so the sources have to be linearly independent.

The equation for $\tilde\psi$ follows from making $\langle\psi|H-E|\psi\rangle$ stationary after it has been written as a smooth part plus corrections in the sphere:

$$\langle\tilde\psi|T+\tilde V-E|\tilde\psi\rangle+\sum_{ij}c_i\left(\Delta H_{ij}-E\,\Delta S_{ij}\right)c_j ,$$

$$\Delta S_{ij}=\langle\phi_i|\phi_j\rangle-\langle\tilde\phi_i|\tilde\phi_j\rangle,\qquad \Delta H_{ij}=\langle\phi_i|H|\phi_j\rangle-\langle\tilde\phi_i|T+\tilde V|\tilde\phi_j\rangle .$$

This rewriting again assumes that the remainder is negligible. Variation gives

$$(T+\tilde V-E)\tilde\psi+\sum_{ij}p_i\left(\Delta H_{ij}-E\,\Delta S_{ij}\right)c_j=0 .$$

Inserting $H\phi_j=E_j\phi_j$ and $(T+\tilde V)\tilde\phi_j=E_j\tilde\phi_j-\chi_j$ yields

$$\Delta H_{ij}=E_j\,\Delta S_{ij}+B_{ij}.$$

The matrix $\Delta H$ is symmetric. Exchanging $i$ and $j$ in a kinetic integral changes it by a boundary term made of values and slopes at $R$. These are the same for $\phi$ and $\tilde\phi$, so they cancel in the difference.

At $E=E_k$ the solution is $\tilde\psi=\tilde\phi_k$. Then $c_j=\delta_{jk}$, and the sum reduces to $\sum_ip_iB_{ik}=\chi_k$, which cancels $(T+\tilde V-E_k)\tilde\phi_k=-\chi_k$. Both the outer wave and the transition amplitude are then correct.

## Scattering is right to higher order than intensity

Let $L=u'/u$ at $r=R$. With $v=\partial u/\partial E$ we have $(H-E)v=u$, so

$$\int_0^R u^2dr=\int_0^R\left[u(H-E)v-v(H-E)u\right]dr=-\frac{\hbar^2}{2m}\left[uv'-u'v\right]_R=-\frac{\hbar^2}{2m}u(R)^2\frac{\partial L}{\partial E}.$$

The second step integrates the kinetic terms by parts; the lower limit gives nothing because $u$ and $v$ vanish at the nucleus. The last step uses $\partial(u'/u)/\partial E=(uv'-u'v)/u^2$.

The same steps apply to the smooth equation. The projector terms cancel by symmetry, and the right side of the differentiated equation gains the overlap correction:

$$-\frac{\hbar^2}{2m}\tilde\psi(R)^2\frac{\partial\tilde L}{\partial E}=\langle\tilde\psi|\tilde\psi\rangle+\sum_{ij}c_i\,\Delta S_{ij}\,c_j .$$

At $E_k$ the right side is $\langle\tilde\phi_k|\tilde\phi_k\rangle+\Delta S_{kk}=\langle\phi_k|\phi_k\rangle$, the value for the true wave. So $\tilde L$ and $L$ agree in value and in slope, and the phase-shift error starts as $(E-E_k)^2$.

No such protection exists for the transition amplitude. With $\varepsilon=E-E_k$ and dots for energy derivatives at $E_k$,

$$M_N-M=\varepsilon\left[\sum_i\dot c_i\,M(E_i)-\dot M\right]+O(\varepsilon^2),$$

and nothing forces the bracket to vanish. The numerical check measured the powers near the lowest reference energy: 1.00 for the amplitude error and 2.00 for the phase error, with one wave and with two. A projector set can therefore scatter well while its intensities are already drifting.

With $N$ waves the amplitude error vanishes at least at the $N$ reference energies. Where it is a smooth function of energy it can be written

$$\frac{M_N}{M}-1=g_N(E)\prod_{i=1}^N(E-E_i).$$

More waves help between the references, while beyond the last one the product grows again.

## The numbers for a model atom

The potential is $V=-(Ze^2/r)(1-r/R)^2$ inside $R$ and zero outside, with $Z=8$ and $R=1.5$ Bohr. Its 1s level lies at $-22.00$ hartree, or $-598.8$ eV. The reference energies are 5, 45 and 85 eV, taken in this order as waves are added, and $\tilde V=0$. The core function is given a node at $R$.

The absorption strength uses energy-normalized final states. For unit outer amplitude and wave number $k=\sqrt{2mE}/\hbar$ this means a factor $2m/\pi\hbar^2k$, so the strength is $(2m/\pi\hbar^2k)M^2$; angular and photon factors are left out. Errors are $M_N/M-1$.

| $E$ (eV) | strength ($10^{-4}$ Bohr²/eV) | $N=1$ (%) | $N=2$ (%) | $N=3$ (%) |
|---:|---:|---:|---:|---:|
| 2 | 58.3 | 31.1 | 0.17 | 0.03 |
| 10 | 2.65 | −11.1 | 0.40 | −0.03 |
| 20 | 1.66 | −24.6 | 0.99 | −0.05 |
| 50 | 1.10 | −47.4 | −0.69 | 0.02 |
| 75 | 0.95 | −58.0 | −6.4 | 0.05 |
| 100 | 0.85 | −65.1 | −14.3 | −0.18 |

The one-wave error is negative from 6 to 100 eV and positive at the energies sampled between 1.8 and 4 eV. These signs agree with the qualitative rule, but the rule does not explain the size of the error at 2 eV: applied to the true wave $u$, the projector would read the amplitude at the nucleus only 7 % too high there. Most of the excess comes from the smooth wave, whose resonance is displaced. Further down it turns negative ($-21$ % at 1.5 eV, $-18$ % at 1 eV). The strength has a resonance at 1.59 eV, which the one-wave calculation places at 1.76 eV, and a peak shifted upwards is too weak on its low side and too strong on its high side. The first node of $f$ enters the sphere near 16 eV and lies near 1.4 Bohr at 20 eV, so above about 16 eV the negative sign is an observation, not a consequence of the derivation. Intensities go with the square. At 50 eV the ratio is $(1-0.474)^2=0.28$, a loss of 72 %. In this model the failure does not wait for tens of eV: going up from the reference on the 1 eV grid, the intensity error first exceeds 10 % at 7 eV, two eV above the reference.

Two waves stay near 1 % or better at the tabulated energies up to 50 eV. At 100 eV, well past their last reference, the intensity ratio is $(1-0.143)^2=0.73$. The two-wave error has the same sign at 2 and 10 eV although it has a simple zero at 5 eV, so it must change sign at least once more in that interval. Over 1 to 100 eV the root-mean-square amplitude errors are 47 %, 5.7 % and 0.05 % for one, two and three waves. The dropped remainder is not small here: keeping $\tilde\psi-\sum_i\tilde\phi_ic_i$ in the transition integral lowers these numbers to 33 %, 3.6 % and 0.02 %, and the one-wave error to $-35$ % at 50 eV and $-42$ % at 100 eV. One wave still fails.

**Is it really the shape?** The most direct evidence uses no smooth waves or projectors. Fit $u(r,E)$ in the sphere by least squares with the true partial waves, and divide the norm of what is left by the norm of $u$. With one wave this misfit is 10 % at 10 eV, 82 % at 50 eV and 99 % at 100 eV, where the true function is nearly orthogonal to the frozen shape. With two waves it is 1.1 % at 50 eV and 18 % at 100 eV; with three, 0.04 % and 0.3 %.

**Where does the shape change matter?** Giving one wave the exact amplitude at the nucleus leaves the factor $\mu(E_1)/\mu(E)$. It is 1.17 at 50 eV and 1.39 at 100 eV, so the core region is stiffer than the rest of the sphere but not rigid. Dividing it out of the one-wave result isolates the amplitude reading:

$$50\ \text{eV}:\ \frac{0.526}{1.174}=0.45,\qquad 100\ \text{eV}:\ \frac{0.349}{1.390}=0.25 .$$

The reading is too low by a factor of two to four, and the shape change in the core region offsets part of this. From 50 to 100 eV the root-mean-square error is 58 % for the one-wave calculation and 29 % with the exact nuclear amplitude. Most of the failure thus lies in connecting the outer wave to the inner one, but a correct connection would not make a single wave accurate.

**Is the smooth wave to blame?** The one-wave calculation also has a wrong phase shift, by $-0.37$ rad at 50 eV. To separate this from the reconstruction, apply one or two projectors to the smooth wave of the three-wave calculation, whose phase error is below 0.05 mrad at the tabulated energies.

| $E$ (eV) | one projector (%) | two projectors (%) |
|---:|---:|---:|
| 2 | 8.5 | −1.7 |
| 20 | −41 | 4.7 |
| 50 | −113 | −2.7 |
| 100 | −205 | −55 |

At 2 eV the one-projector error drops from 31 % to 8.5 %, which suggests that much of it came from the scattering (phase error $-0.24$ rad), at an energy where the strength varies steeply. At the higher energies the error grows instead, so a smooth wave with the correct phase does not cure the one-projector reading. The separation is not unique: the three-wave smooth function also differs inside the sphere, where its shape depends on the chosen sources $\chi_2$ and $\chi_3$, and the sizes in this table depend on that choice.

An error below $-100$ % means that the amplitude has the wrong sign. In this mixed calculation the one-projector error is $-66$ % at 30 eV and $-113$ % at 50 eV, so the reconstructed amplitude passes through zero in between and the spectrum acquires a false minimum; the consistent one-wave amplitude keeps its sign at all tabulated energies. At 100 eV the ratio is $1-2.05=-1.05$, whose square is 1.10. The intensity is then only 10 % off although the reconstruction has failed completely, so agreement of intensities at a single energy is weak evidence for a projector set.

## What can be changed, and what cannot

Moving the single reference to 45 eV moves the zero of the error there. The amplitude at 5 eV is then wrong by $-97$ %, and the root-mean-square error over the scan rises to about 200 %, with the largest error on the grid, about $+1060$ %, at 53 eV, only 8 eV above the reference. The sign at 5 eV is opposite to the qualitative rule "too large below $E_1$", and it is also opposite at 30 eV, where the error is $-72$ %. The rule was derived only inside the first node of $f$, and near this reference the node lies inside the sphere (at 1.06 Bohr for 50 eV), where the projector peaks, so the rule does not apply. The spike at 53 eV is a false resonance of the smooth equation: the phase error, counted from its value at 45 eV, rises from 0.09 rad at 50 eV to 2.7 rad at 56 eV. The true resonance at 1.59 eV is missing, and the phase error falls from 2.9 rad at 1 eV to 0.4 rad at 5 eV. The overall sign of $\tilde\psi$ is chosen so that the phase error lies within $\pm\pi/2$, so the sign of the amplitude error at the spike is a convention. These numbers therefore reflect the wrong scattering of this one-projector construction as well as the frozen shape. Other single references, at 2, 10, 15, 20, 30, 60 and 80 eV, give root-mean-square errors between 45 % and 160 % with this sign convention, or between 45 % and 129 % if only the magnitudes $|M_1/M|$ are compared, so none of the positions tried rescues this construction. The cleaner evidence needs no projector: even the single shape that fits best over 1 to 100 eV leaves a root-mean-square misfit of 44 %.

In the one case tried, changing the smooth local potential does little. With $\tilde V=-V_0(1-r^2/R^2)^2$ and $V_0=1$ hartree, the three root-mean-square errors are again 47 %, 5.6 % and 0.05 %.

A smaller sphere should help, because $q$ accumulates over a shorter distance; this was not tested numerically. The small-$r$ form of $q$ gives a rough energy scale for a change of order one at the boundary:

$$\frac{5\hbar^2}{mR^2}=\frac{5\times27.2\ \text{eV}}{1.5^2}\approx60\ \text{eV}.$$

The actual change is faster. With $w=f/r^2$ the radial equation reads $(r^4w')'=-(2m/\hbar^2)(E-V)r^4w$, so for $E>V$ the function $w$ decreases outwards up to the first node. Then $f(s)/f(r)\ge s^2/r^2$ for $s<r$, the ratio $\int_0^r f^2ds/f(r)^2$ is at least $r/5$, and $|q'|$ exceeds its small-$r$ form.

The percentages belong to this atom, this radius and these projectors. The mechanism carries over to a solid as long as the potential in the sphere is nearly spherical: the p part of the final state is then still $u(r,E)$ times a factor set by the surroundings. In the model, two waves give a root-mean-square error of 5.7 % with references at 5 and 45 eV, 3.2 % at 5 and 85 eV, and 4.8 % at 5 and 100 eV. The first reference matters too: 15 and 85 eV give 6.2 %, 20 and 80 eV give 7.6 %, and 30 and 70 eV give 21 %. The best placement depends on the atom; this one has a p resonance just above threshold. The practical rule suggested by the model is to spread the reference energies over the spectral range, with the first one close to the edge and the last one not far below the upper end, and to compare the reconstructed amplitude, not only the phase shift, with direct radial integration.

## Computed results

```
nuclear charge Z = 8, sphere radius R = 1.5 Bohr
reference energies (eV): 5.0 45.0 85.0
1s core energy = -598.78 eV = -22.0048 hartree
absorption maximum on the 1 eV grid at 2 eV
E (eV) | strength (1e-4 Bohr^2/eV) | amplitude error (%) N=1,2,3
   2   58.3079    31.112     0.166     0.028
  10    2.6502   -11.107     0.402    -0.028
  20    1.6627   -24.619     0.994    -0.052
  30    1.3522   -34.164     1.070    -0.044
  50    1.0953   -47.359    -0.690     0.017
  65    0.9972   -54.264    -3.694     0.052
  75    0.9483   -57.967    -6.355     0.046
 100    0.8507   -65.141   -14.348    -0.179
E (eV) | phase error (mrad) N=1,2,3 | shape misfit (%) N=1,2,3
   2  -239.124    -4.290    -0.046    5.935    0.612    0.052
  10   -19.913    -0.340    -0.003   10.476    0.900    0.069
  20   -93.333    -0.922    -0.006   32.496    2.054    0.139
  30  -180.702    -0.704    -0.004   53.216    2.080    0.121
  50  -368.609    -0.178    -0.000   81.677    1.132    0.043
  65  -511.952    -4.097    -0.003   91.977    5.350    0.119
  75  -606.645   -10.959    -0.002   95.637    8.619    0.098
 100  -835.909   -48.523    -0.027   99.389   17.828    0.316
errors (%): 1 and 2 projectors on the 3-wave smooth function;
   last column: 1 wave with exact amplitude at the nucleus
   2     8.538    -1.671    -1.088
  10   -13.947     2.240     1.833
  20   -40.808     4.710     5.572
  30   -66.277     4.618     9.408
  50  -112.990    -2.655    17.373
  65  -144.289   -13.684    23.605
  75  -163.367   -23.379    27.882
 100  -204.788   -54.550    39.007
rms amplitude error 1-100 eV (%), N=1,2,3: 46.533 5.676 0.051
same, local potential 1 hartree deep (%): 46.658 5.646 0.051
rms on the 3-wave smooth function (%), N=1,2,3: 125.318 21.238 0.051
rms 50-100 eV (%): one wave 57.61, exact nuclear amplitude 28.70
one-wave intensity error first above 10 % at 7 eV
single wave moved to 45.0 eV: error at 5.0 eV = -97.01 %, rms = 201.76 %
powers near 5.0 eV, N=1: amplitude 1.002, phase 2.005
powers near 5.0 eV, N=2: amplitude 0.997, phase 2.004
lowest eigenvalue of the PAW overlap, N=1,2,3: 1.000 1.000 0.953
```
